**Metal-gate screening of a static remote charge**

The program studies the ratio $S=(\varepsilon_h+Y)/(\varepsilon_h\coth qs+Y)$ of the channel potential with a metal gate to that without. Here $q$ is the in-plane wavenumber, $s$ the charge-metal distance, $\varepsilon_h$ the permittivity between them and $Y$ the response of everything below the charge. It asserts agreement with a finite-difference Poisson solution, the bounds $\tanh qs<S<1$ for random stacks, and the long-wave capacitance divider. It also asserts the polarizability, scattering rate and mobility against direct sums over electron states. For 2 nm of HfO2 the output shows a remote-charge mobility gain of 1.68 from the metal, so about 60% of the scattering remains. Moving the charge to 0.5 nm from the metal, at fixed gate-channel distance, raises the gain to 13 for an ideal metal. Further lines size the effects of channel thickness, other subbands and an imperfect metal.

## Check in Python

```python
"""Metal-gate screening of a static remote charge in a layered gate stack.

Result under test: the ratio S(q) of the channel potential with a metal gate
to that with the gate dielectric continued without end is
    S = (eps_h + Y) / (eps_h*coth(q*s) + Y),   tanh(q*s) < S < 1,
q: in-plane wavenumber; s: distance from charge to metal; eps_h: relative
permittivity between them; Y > 0: response of all that lies below the charge,
including the screening by channel electrons.
Internal units: nm, eV, s. Potentials W(q) are energies times area (eV nm^2).
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import solveh_banded
from scipy.optimize import brentq
from scipy.special import expit, ai_zeros

HB2 = sc.hbar**2 / sc.m_e / sc.e * 1e18      # hbar^2/m0, eV nm^2
E2 = sc.e / sc.epsilon_0 * 1e9               # e^2/eps0, eV nm
HBAR = sc.hbar / sc.e                        # eV s
KB = sc.k / sc.e                             # eV/K

# Rough typical values for a silicon n-channel with a high-k metal gate
EPS_SI, EPS_IL, EPS_HK = 11.7, 3.9, 20.0
H_IL, S_HK, Z0 = 0.8, 2.0, 1.5               # nm: SiO2, HfO2, channel depth
N_EL, N_CH = 0.05, 0.10                      # nm^-2: electrons, charges
M_T, M_L = 0.19, 0.916                       # silicon masses / m0
GAS = (M_T, 2, 300.0)                        # mass, valleys, temperature


def nodes(count, low, high):
    x, w = np.polynomial.legendre.leggauss(count)
    return low + (x + 1) * (high - low) / 2, w * (high - low) / 2


Y_NODE, Y_WEIGHT = nodes(40, 0.0, 1.0)
ANGLE, ANGLE_WEIGHT = nodes(48, 0.0, np.pi)


def dos_and_level(gas):
    mass, valleys, temp = gas
    dos = valleys * mass / (np.pi * HB2)
    kt = KB * temp
    return dos, kt * np.log(np.expm1(N_EL / (dos * kt))), kt


def polarizability(q, gas=GAS):
    dos, level, kt = dos_and_level(gas)
    q = np.asarray(q, float)
    energy = HB2 * q[..., None]**2 * (1 - Y_NODE**2) / (8 * gas[0])
    return dos * (expit((level - energy) / kt) @ Y_WEIGHT)


def metal(s):
    return lambda q: EPS_HK / np.tanh(q * s)


def no_metal(q):
    return EPS_HK + 0 * q


def real_metal(s, length):
    """Metal with a finite Thomas-Fermi screening length."""
    def up(q):
        load = np.sqrt(1 + 1 / (q * length)**2)
        t = np.tanh(q * s)
        return EPS_HK * (load + EPS_HK * t) / (EPS_HK + load * t)
    return up


def carry_up(q, pol, z, a):
    """Potential and displacement at the charge; channel potential is 1."""
    phi, disp = 1.0, EPS_SI + E2 * pol / q
    for eps, length in ((EPS_SI, z), (EPS_IL, H_IL), (EPS_HK, a)):
        c, s = np.cosh(q * length), np.sinh(q * length)
        phi, disp = phi * c + disp * s / eps, disp * c + phi * eps * s
    return phi, disp


def potential(up, gas=GAS, z=Z0, a=0.0, screened=True):
    """W(q) for a charge at height a above the SiO2/HfO2 interface."""
    def w(q):
        pol = polarizability(q, gas) if screened else 0.0
        phi, disp = carry_up(q, pol, z, a)
        return E2 / q / (up(q) * phi + disp)
    return w


def gate_ratio(q, s=S_HK, a=0.0, screened=True):
    pol = polarizability(q) if screened else 0.0
    phi, disp = carry_up(q, pol, Z0, a)
    y = disp / phi
    return (EPS_HK + y) / (EPS_HK / np.tanh(q * s) + y)


def relaxation_rate(energy, w, mass=M_T):
    k = np.sqrt(2 * mass * np.asarray(energy, float) / HB2)
    q = 2 * k[..., None] * np.sin(ANGLE / 2)
    integral = (w(q)**2 * (1 - np.cos(ANGLE))) @ ANGLE_WEIGHT
    return N_CH * mass / HB2 / (np.pi * HBAR) * integral


def mobility(w, gas=GAS):
    """Remote-charge mobility in cm^2/Vs."""
    _, level, kt = dos_and_level(gas)
    energy, weight = nodes(100, 0.0, max(level, 0) + 25 * kt)
    f = expit((level - energy) / kt)
    tau = 1 / relaxation_rate(energy, w, gas[0])
    mean = weight @ (energy * tau * f * (1 - f) / kt) / (weight @ f)
    return sc.e * mean / (gas[0] * sc.m_e) * 1e4


def gain(up, gas=GAS, z=Z0, a=0.0):
    return (mobility(potential(up, gas, z, a), gas)
            / mobility(potential(no_metal, gas, z, a), gas))


def poisson_fd(q, has_metal, pol, a, s, eps):
    """Channel potential from a finite-difference Poisson equation."""
    dz, depth = 0.01, 3.0
    count = round((depth + H_IL + a + s) / dz)
    mid = -depth + (np.arange(count) + 0.5) * dz
    cell = np.where(mid < 0, eps[0], np.where(mid < H_IL, eps[1], eps[2]))
    diag = np.zeros(count + 1)
    diag[:-1] += cell / dz + q**2 * cell * dz / 2
    diag[1:] += cell / dz + q**2 * cell * dz / 2
    diag[0] += eps[0] * q
    diag[-1] += 1e12 if has_metal else eps[2] * q
    channel = round((depth - Z0) / dz)
    diag[channel] += E2 * pol
    band = np.zeros((2, count + 1))
    band[0], band[1, :-1] = diag, -cell / dz
    load = np.zeros(count + 1)
    load[round((depth + H_IL + a) / dz)] = E2
    return solveh_banded(band, load, lower=True)[channel]


# Test: layered potential and gate ratio against finite differences
STACK = (EPS_SI, EPS_IL, EPS_HK)
for q in (0.05, 0.3, 1.0):
    for a, s in ((0.0, 2.0), (1.5, 0.5)):
        for screened in (True, False):
            pol = float(polarizability(q)) if screened else 0.0
            with_metal = poisson_fd(q, True, pol, a, s, STACK)
            without = poisson_fd(q, False, pol, a, s, STACK)
            formula = potential(metal(s), a=a, screened=screened)(q)
            assert abs(with_metal / formula - 1) < 2e-4
            ratio = gate_ratio(q, s, a, screened)
            assert abs(with_metal / without / ratio - 1) < 2e-4

# Test: bounds on the ratio for random stacks and channel screening
rng = np.random.default_rng(1)
for _ in range(40):
    eps = rng.uniform(2, 25, 3)
    q, pol = rng.uniform(0.05, 1.0), rng.uniform(0, 2)
    s = round(rng.uniform(0.5, 3.0), 2)
    ratio = (poisson_fd(q, True, pol, 0.0, s, eps)
             / poisson_fd(q, False, pol, 0.0, s, eps))
    assert np.tanh(q * s) < ratio < 1

# Test: long-wave limit is a capacitance divider
pol0 = float(polarizability(1e-5))
part = S_HK / EPS_HK
divider = part / (part + H_IL / EPS_IL + Z0 / EPS_SI + 1 / (E2 * pol0))
long_wave = (poisson_fd(1e-5, True, pol0, 0.0, S_HK, STACK)
             / poisson_fd(1e-5, False, pol0, 0.0, S_HK, STACK))
assert abs(long_wave / divider - 1) < 1e-3
assert gate_ratio(1e-5, screened=False) < 1e-3

# Test: polarizability against the direct sum over electron states
dos, level, kt = dos_and_level(GAS)
dk = 0.01
axis = (np.arange(-300, 300) + 0.5) * dk
kx, ky = np.meshgrid(axis, axis, indexing="ij")
for q in (0.2, 0.8, 1.5):
    e_plus = HB2 * ((kx + q / 2)**2 + ky**2) / (2 * M_T)
    e_minus = HB2 * ((kx - q / 2)**2 + ky**2) / (2 * M_T)
    change = expit((level - e_minus) / kt) - expit((level - e_plus) / kt)
    direct = 4 * np.sum(change / (e_plus - e_minus)) * dk**2 / (2 * np.pi)**2
    assert abs(direct / polarizability(q) - 1) < 1e-3

# Test: relaxation rate against a golden-rule sum with a narrow energy peak
w_gate, w_open = potential(metal(S_HK)), potential(no_metal)
k0 = np.sqrt(2 * M_T * kt / HB2)
fine = (np.arange(-200, 200) + 0.5) * 0.003
px, py = np.meshgrid(fine, fine, indexing="ij")
width = 0.001
offset = HB2 * (px**2 + py**2) / (2 * M_T) - kt
keep = np.abs(offset) < 6 * width
px, py, offset = px[keep], py[keep], offset[keep]
peak = np.exp(-offset**2 / (2 * width**2)) / (width * np.sqrt(2 * np.pi))
cosine = px / np.hypot(px, py)
terms = w_gate(np.hypot(px - k0, py))**2 * (1 - cosine) * peak
golden = 2 * np.pi / HBAR * N_CH * terms.sum() * 0.003**2 / (2 * np.pi)**2
rate_gate = float(relaxation_rate(kt, w_gate))
assert abs(golden / rate_gate - 1) < 1e-2   # finite peak width

# Test: electron density and mobility against sums on a k grid
mob_gate, mob_open = mobility(w_gate), mobility(w_open)
k_table = np.linspace(1e-3, 4.5, 1500)
tau_table = 1 / relaxation_rate(HB2 * k_table**2 / (2 * M_T), w_gate)
k_abs = np.hypot(kx, ky)
f = expit((level - HB2 * k_abs**2 / (2 * M_T)) / kt)
assert abs(4 * f.sum() * dk**2 / (2 * np.pi)**2 / N_EL - 1) < 1e-3
tau = np.interp(k_abs, k_table, tau_table)
mean_tau = np.sum(HB2 * kx**2 / M_T * tau * f * (1 - f) / kt) / f.sum()
grid_mobility = sc.e * mean_tau / (M_T * sc.m_e) * 1e4
assert abs(grid_mobility / mob_gate - 1) < 3e-3


# Finite channel thickness: form factors of the Fang-Howard profile
B = 3 / Z0


def self_factor(q):
    return B * (8 * B**2 + 9 * B * q + 3 * q**2) / (8 * (B + q)**3)


def outer_factor(q):
    return (B / (B + q))**3


def profile_potential(up, f_self, f_outer):
    """Screened potential from Green functions instead of carried fields."""
    def w(q):
        c, s = np.cosh(q * H_IL), np.sinh(q * H_IL)
        bare = E2 / q / (up(q) * (c + EPS_SI / EPS_IL * s)
                         + EPS_SI * c + EPS_IL * s)
        t = s / c
        y_up = EPS_IL * (up(q) + EPS_IL * t) / (EPS_IL + up(q) * t)
        mirror = (EPS_SI - y_up) / (EPS_SI + y_up)
        green = E2 / (2 * EPS_SI * q) * (f_self(q) + mirror * f_outer(q)**2)
        return bare * f_outer(q) / (1 + polarizability(q) * green)
    return w


q_test = np.array([0.1, 0.5, 1.2])
for up in (metal(S_HK), no_metal):
    sheet = profile_potential(up, lambda q: 1.0, lambda q: np.exp(-q * Z0))
    assert np.allclose(sheet(q_test), potential(up)(q_test), rtol=1e-9)
z = np.linspace(0, 25 / B, 1501)
density = B**3 * z**2 / 2 * np.exp(-B * z) * (z[1] - z[0])
for q in q_test:
    pair = density @ np.exp(-q * np.abs(z[:, None] - z)) @ density
    assert abs(pair / self_factor(q) - 1) < 1e-3
    assert abs(density @ np.exp(-q * z) / outer_factor(q) - 1) < 1e-3
gain_thick = (mobility(profile_potential(metal(S_HK), self_factor,
                                         outer_factor))
              / mobility(profile_potential(no_metal, self_factor,
                                           outer_factor)))

# Causes: electron energy, gate distance, charge position, channel screening
gain_main = mob_gate / mob_open
energies = np.array([0.001, 0.010, 0.100])
tau_gain = relaxation_rate(energies, w_open) / relaxation_rate(energies, w_gate)
assert tau_gain[0] > tau_gain[1] > tau_gain[2] > 1
distances = (1.0, 2.0, 4.0)
distance_gain = [gain(metal(s)) for s in distances]
assert distance_gain[0] > distance_gain[1] > distance_gain[2] > 1
far_ratio = gate_ratio(1.0, 2.0, 0.0)
near_ratio = gate_ratio(1.0, 0.5, 1.5)
assert near_ratio < 0.7 < 0.9 < far_ratio
gain_near = gain(metal(0.5), a=1.5)
mob_near = mobility(potential(metal(0.5), a=1.5))
gain_bare = mobility(lambda q: w_open(q) * gate_ratio(q, screened=False))
gain_bare /= mob_open
assert gain_bare > gain_main

q_angle = 2 * k0 * np.sin(ANGLE / 2)
share = w_gate(q_angle)**2 * (1 - np.cos(ANGLE)) * ANGLE_WEIGHT
q_mean = float(share @ q_angle / share.sum())

# Sizes of neglected effects
TF_LENGTH = 0.05
gain_real = gain(real_metal(S_HK, TF_LENGTH))
assert gain_real < gain_main
gain_hot = gain(metal(S_HK), gas=(M_T, 2, 358.0))
heavy_gas = (np.sqrt(M_T * M_L), 4, 300.0)
heavy_depth = Z0 * (M_L / M_T)**(1 / 3)
gain_heavy = gain(metal(S_HK), gas=heavy_gas, z=heavy_depth)
field = E2 * N_EL / (2 * EPS_SI)
zeros = -ai_zeros(2)[0]
e0, e1 = zeros * (HB2 * field**2 / (2 * M_L))**(1 / 3)
e_heavy = zeros[0] * (HB2 * field**2 / (2 * M_T))**(1 / 3)
dos_heavy = dos_and_level(heavy_gas)[0]


def populations(mu):
    return np.array([d * kt * np.logaddexp(0, (mu - e) / kt) for d, e in
                     ((dos, e0), (dos, e1), (dos_heavy, e_heavy))])


mu_all = brentq(lambda mu: populations(mu).sum() - N_EL, -1, 2)
outside = 1 - populations(mu_all)[0] / N_EL
q_all, q_weight = nodes(200, 0.0, 8.0)
rms = np.sqrt(N_CH * (q_weight @ (q_all * w_gate(q_all)**2)) / (2 * np.pi))
oxide_field = 10 * E2 * N_EL / EPS_IL
BARRIERS = ((3.1, 0.5, H_IL), (1.5, 0.15, S_HK))   # eV, mass/m0, nm; rough
action = sum(2 * d * np.sqrt(2 * m * v / HB2) for v, m, d in BARRIERS)
escape = e0 / (2 * np.pi * HBAR) * np.exp(-action)
OTHER = 300.0                                      # cm^2/Vs, chosen
total_gate = 1 / (1 / mob_gate + 1 / OTHER)
total_open = 1 / (1 / mob_open + 1 / OTHER)

print(f"permittivities Si, SiO2, HfO2: {EPS_SI}, {EPS_IL}, {EPS_HK}")
print(f"SiO2, HfO2 thickness, channel depth: {H_IL}, {S_HK}, {Z0} nm")
print(f"gate-channel distance: {Z0 + H_IL + S_HK:.1f} nm")
print(f"electron density: {N_EL*1e14:.1e} cm^-2")
print(f"remote charge density: {N_CH*1e14:.1e} cm^-2")
print(f"mass {M_T} m0, valleys {GAS[1]}, temperature {GAS[2]:.0f} K")
print(f"kT: {kt*1e3:.2f} meV; Fermi level: {level*1e3:.2f} meV")
print(f"density of states: {dos*1e14:.3e} eV^-1 cm^-2")
print(f"polarizability at q=0: {pol0*1e14:.3e} eV^-1 cm^-2")
print("q (1/nm) | q*s | tanh(q*s) | S, no electrons | S, with electrons")
for q in (0.02, 0.1, 0.25, 0.5, 1.0, 2.0):
    print(f"  {q:.2f} | {q*S_HK:.2f} | {np.tanh(q*S_HK):.4f} | "
          f"{gate_ratio(q, screened=False):.4f} | {gate_ratio(q):.4f}")
print(f"S at q=0 with electrons (divider): {divider:.4f}")
print(f"divider terms HfO2, SiO2, Si, electrons: {part:.4f}, "
      f"{H_IL/EPS_IL:.4f}, {Z0/EPS_SI:.4f}, {1/(E2*pol0):.4f} nm")
print(f"wavenumber k at energy kT: {k0:.3f} 1/nm")
print(f"rate-weighted mean q at energy kT: {q_mean:.3f} 1/nm")
print(f"q*s and S at that q: {q_mean*S_HK:.3f}, {gate_ratio(q_mean):.4f}")
print(f"relaxation rate at kT, metal: {rate_gate:.3e} 1/s")
print(f"same, no metal: {float(relaxation_rate(kt, w_open)):.3e} 1/s")
print(f"remote-charge mobility, metal: {mob_gate:.0f} cm^2/Vs")
print(f"remote-charge mobility, no metal: {mob_open:.0f} cm^2/Vs")
print(f"mobility gain from metal: {gain_main:.3f}")
print(f"inverse gain (scattering left): {1/gain_main:.3f}")
print(f"gain if channel screening were unchanged: {gain_bare:.3f}")
for e, g in zip(energies, tau_gain):
    print(f"relaxation-time gain at {e*1e3:.0f} meV: {g:.3f}")
for s, g in zip(distances, distance_gain):
    print(f"mobility gain for {s:.0f} nm HfO2: {g:.3f}")
print(f"S at q=1/nm, charge 2.0 nm from metal: {far_ratio:.4f}")
print(f"S at q=1/nm, charge 0.5 nm from metal: {near_ratio:.4f}")
print(f"mobility gain, charge 0.5 nm from metal: {gain_near:.3f}")
print(f"mobility, charge 0.5 nm from metal: {mob_near:.0f} cm^2/Vs")
print(f"gain with finite channel thickness: {gain_thick:.3f}")
print(f"gain, metal screening length {TF_LENGTH} nm: {gain_real:.3f}")
print(f"gain at 358 K: {gain_hot:.3f}")
print(f"electrons outside lowest subband: {outside*100:.1f} %")
print(f"gain if all were in heavier valleys, isotropic mass: {gain_heavy:.3f}")
print(f"rms potential of remote charges, metal: {rms*1e3:.1f} meV")
print(f"field in SiO2: {oxide_field:.2f} MV/cm")
print(f"rough barriers SiO2, HfO2: {BARRIERS[0][0]}, {BARRIERS[1][0]} eV")
print(f"barrier masses: {BARRIERS[0][1]}, {BARRIERS[1][1]} m0")
print(f"tunnelling escape rate, flat barriers: {escape:.1e} 1/s")
print(f"chosen mobility of other mechanisms: {OTHER:.0f} cm^2/Vs")
print(f"total mobility (Matthiessen), metal and no metal: {total_gate:.0f}, "
      f"{total_open:.0f} cm^2/Vs")
print("PASS")
```

Running it gives:

```
permittivities Si, SiO2, HfO2: 11.7, 3.9, 20.0
SiO2, HfO2 thickness, channel depth: 0.8, 2.0, 1.5 nm
gate-channel distance: 4.3 nm
electron density: 5.0e+12 cm^-2
remote charge density: 1.0e+13 cm^-2
mass 0.19 m0, valleys 2, temperature 300 K
kT: 25.85 meV; Fermi level: 22.44 meV
density of states: 1.587e+14 eV^-1 cm^-2
polarizability at q=0: 1.118e+14 eV^-1 cm^-2
q (1/nm) | q*s | tanh(q*s) | S, no electrons | S, with electrons
  0.02 | 0.04 | 0.0400 | 0.0610 | 0.2391
  0.10 | 0.20 | 0.1974 | 0.2674 | 0.3644
  0.25 | 0.50 | 0.4621 | 0.5445 | 0.5742
  0.50 | 1.00 | 0.7616 | 0.8069 | 0.8103
  1.00 | 2.00 | 0.9640 | 0.9708 | 0.9708
  2.00 | 4.00 | 0.9993 | 0.9994 | 0.9994
S at q=0 with electrons (divider): 0.2071
divider terms HfO2, SiO2, Si, electrons: 0.1000, 0.2051, 0.1282, 0.0494 nm
wavenumber k at energy kT: 0.359 1/nm
rate-weighted mean q at energy kT: 0.518 1/nm
q*s and S at that q: 1.036, 0.8219
relaxation rate at kT, metal: 2.043e+12 1/s
same, no metal: 3.687e+12 1/s
remote-charge mobility, metal: 20917 cm^2/Vs
remote-charge mobility, no metal: 12482 cm^2/Vs
mobility gain from metal: 1.676
inverse gain (scattering left): 0.597
gain if channel screening were unchanged: 1.724
relaxation-time gain at 1 meV: 6.739
relaxation-time gain at 10 meV: 2.393
relaxation-time gain at 100 meV: 1.661
mobility gain for 1 nm HfO2: 3.231
mobility gain for 2 nm HfO2: 1.676
mobility gain for 4 nm HfO2: 1.194
S at q=1/nm, charge 2.0 nm from metal: 0.9708
S at q=1/nm, charge 0.5 nm from metal: 0.6251
mobility gain, charge 0.5 nm from metal: 12.984
mobility, charge 0.5 nm from metal: 555146 cm^2/Vs
gain with finite channel thickness: 1.502
gain, metal screening length 0.05 nm: 1.317
gain at 358 K: 1.715
electrons outside lowest subband: 38.5 %
gain if all were in heavier valleys, isotropic mass: 2.154
rms potential of remote charges, metal: 7.0 meV
field in SiO2: 2.32 MV/cm
rough barriers SiO2, HfO2: 3.1, 1.5 eV
barrier masses: 0.5, 0.15 m0
tunnelling escape rate, flat barriers: 5.0e+04 1/s
chosen mobility of other mechanisms: 300 cm^2/Vs
total mobility (Matthiessen), metal and no metal: 296, 293 cm^2/Vs
PASS
```
